# Gauss–Chebyshev Quadrature for Deflection Angles in Screened Ion–Atom Collisions: a program that tests the result

```python
# Result under test: for a repulsive monotonic potential V(r), the classical
# centre-of-mass deflection angle is the limit of
#   theta_n = pi*(1 - b/(n*r0) * sum_j H(u_j)),  u_j = cos((2j-1)*pi/(4n)),
#   H(u) = sqrt((1-u^2)/F(u)),  F(u) = 1 - V(r0/u)/E - (b*u/r0)^2.
# b: impact parameter (nm), E: centre-of-mass energy (eV),
# r0: closest approach (nm), u = r0/r, n: number of evaluations of H.
# For exponential screening the error is governed by the point u = 0 and
# follows a Bessel-function law; for a bare Coulomb tail it falls as 1/n^2.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import kv

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9   # nm


def screened(strength, coefs, rates):
    """Potential (strength/r)*sum(coef*exp(-rate*r)) and its derivative."""
    def potential(r, exp=np.exp):
        return strength / r * sum(c * exp(-q * r) for c, q in zip(coefs, rates))

    def slope(r):
        return -strength * sum(c * np.exp(-q * r) * (1 / r**2 + q / r)
                               for c, q in zip(coefs, rates))
    return potential, slope


def closest_approach(b, energy, potential):
    def radial(r):
        return 1 - potential(r) / energy - (b / r)**2
    high = 1.5 * b
    while radial(high) <= 0:
        high *= 2
    return brentq(radial, b, high, xtol=1e-18, rtol=1e-15)


def chebyshev_angle(b, energy, potential, n, r0=None):
    if r0 is None:
        r0 = closest_approach(b, energy, potential)
    phase = (2 * np.arange(1, n + 1) - 1) * np.pi / (4 * n)
    u = np.cos(phase)
    F = 1 - potential(r0 / u) / energy - (b * u / r0)**2
    return np.pi * (1 - b / (n * r0) * np.sum(np.sin(phase) / np.sqrt(F)))


def reference_angle(b, energy, potential):
    """Original radial integral by high-precision tanh-sinh quadrature."""
    start = closest_approach(b, energy, potential)
    with mp.workdps(80):
        bb, ee = mp.mpf(b), mp.mpf(energy)

        def radial(r):
            return 1 - potential(r, mp.exp) / ee - (bb / r)**2
        r0 = mp.findroot(radial, (mp.mpf(start), mp.mpf(start) * (1 + mp.mpf(10)**-8)))

    def integrand(q):
        with mp.workdps(80):
            r = r0 * (1 + q)
            return bb * r0 / (r * r * mp.sqrt(radial(r)))
    with mp.workdps(40):
        return float(mp.pi - 2 * mp.quad(integrand, [0, 1, mp.inf]))


def predicted_error(n, b, energy, r0, strength, coefs, rates):
    """Asymptotic theta_n - theta and its envelope."""
    alpha = np.array(rates) * r0
    weight = np.array(coefs) * strength / (energy * r0)
    total, envelope = 0.0, 0.0
    for p in range(1, 21):
        gamma = -4j * n * p
        J = 2 * alpha / gamma * kv(2, 2 * np.sqrt(alpha * gamma))
        total += (-1)**p * np.sum(weight * J.real)
        if p == 1:
            envelope = np.sum(weight * np.abs(J))
    return -2 * b / r0 * total, 2 * b / r0 * envelope


# ---- Example: chlorine ion on an aluminium atom, ZBL universal potential ----
Z1, Z2, M1, M2 = 17, 13, 35.0, 27.0
E_lab, b = 300.0, 0.05
E = E_lab * M2 / (M1 + M2)
K = COULOMB * Z1 * Z2
a = 0.88534 * BOHR / (Z1**0.23 + Z2**0.23)
C = [0.18175, 0.50986, 0.28022, 0.02817]
Q = [c / a for c in (3.19980, 0.94229, 0.40290, 0.20162)]
V, dV = screened(K, C, Q)
r0 = closest_approach(b, E, V)
theta = reference_angle(b, E, V)
deg = np.degrees
print(f"Z1, Z2, M1, M2 (u): {Z1}, {Z2}, {M1:.0f}, {M2:.0f}")
print(f"E_lab = {E_lab:.0f} eV, E_cm = {E:.3f} eV, b = {b:.3f} nm")
print(f"screening length a = {a:.6f} nm, K = {K:.3f} eV nm")
print(f"closest approach r0 = {r0:.6f} nm, r0/a = {r0/a:.3f}")
print(f"smallest alpha = {Q[3]*r0:.4f}, V(r0) = {V(r0):.3f} eV")
print(f"theta from radial integral = {theta:.10f} rad = {deg(theta):.6f} deg")
errors = {}
for n in (1, 2, 4, 8, 16):
    value = chebyshev_angle(b, E, V, n)
    errors[n] = value - theta
    print(f"n={n:2d}: theta_n = {deg(value):.6f} deg, error {errors[n]:.2e} rad")
assert abs(chebyshev_angle(b, E, V, 64) - theta) < 1e-11

# Both atoms followed by Newton's equations in the laboratory frame
speed, far = np.sqrt(2 * E_lab / M1), 3.0


def newton(t, y):
    d = y[0:2] - y[2:4]
    r = np.hypot(d[0], d[1])
    force = -dV(r) * d / r
    return np.concatenate([y[4:8], force / M1, -force / M2])


path = solve_ivp(newton, (0, 2.4 * far / speed), [-far, b, 0, 0, speed, 0, 0, 0],
                 method="DOP853", rtol=1e-12, atol=1e-13, max_step=0.01 / speed)
assert path.success
end = path.y[:, -1]
theta_path = np.arctan2(end[5] - end[7], end[4] - end[6])
psi_path = np.arctan2(end[5], end[4])
T_path = 0.5 * M2 * (end[6]**2 + end[7]**2)


def lab_angle(angle):
    return np.arctan2(np.sin(angle), np.cos(angle) + M1 / M2)


def recoil(angle):
    return 4 * M1 * M2 / (M1 + M2)**2 * E_lab * np.sin(angle / 2)**2


psi, T = lab_angle(theta), recoil(theta)
assert abs(theta_path - theta) < 1e-7
assert abs(psi_path - psi) < 1e-7
assert abs(T_path - T) < 1e-5
print(f"trajectory minus integral: {theta_path-theta:.1e} rad")
print(f"ion lab angle = {deg(psi):.4f} deg, recoil energy = {T:.4f} eV")

# Inverse-square repulsion: a single node must be exact
C2 = 0.4


def inverse_square(r, exp=None):
    return C2 / r**2


one_node = chebyshev_angle(b, E, inverse_square, 1)
assert abs(one_node - reference_angle(b, E, inverse_square)) < 1e-12
print(f"V=C/r^2, C={C2} eV nm^2: one-node theta = {deg(one_node):.6f} deg")

# Turning point not absorbed: Gauss-Legendre in u has an error of order 1/n
plain = {}
for n in (8, 32, 128):
    x, w = np.polynomial.legendre.leggauss(n)
    u = (x + 1) / 2
    F = 1 - V(r0 / u) / E - (b * u / r0)**2
    plain[n] = np.pi - b / r0 * np.sum(w / np.sqrt(F)) - theta
order = np.log(abs(plain[32] / plain[128])) / np.log(4)
assert abs(order - 1) < 0.05
print(f"Gauss-Legendre error: n=8 {plain[8]:.2e}, n=128 {plain[128]:.2e} rad")
print(f"Gauss-Legendre order of convergence = {order:.3f}")

# Bare Coulomb tail against the Rutherford angle: 1/n^2 with known coefficient
V_bare, _ = screened(K, [1.0], [0.0])
r0_bare = closest_approach(b, E, V_bare)
rutherford = 2 * np.arctan(K / (2 * E * b))
assert abs(reference_angle(b, E, V_bare) - rutherford) < 1e-12
# The error law is tested on a faster collision, with K/(E*b) = 1
E_bare = K / b
r0_bare = closest_approach(b, E_bare, V_bare)
rutherford = 2 * np.arctan(K / (2 * E_bare * b))
kappa = K / (E_bare * r0_bare)
for n in (16, 64):
    actual = chebyshev_angle(b, E_bare, V_bare, n) - rutherford
    law = -np.pi**2 * b * kappa / (96 * r0_bare * n**2)
    print(f"Coulomb, E={E_bare:.0f} eV, n={n}: error {actual:.3e}, law {law:.3e} rad")
assert abs(actual / law - 1) < 0.005

# Error law for screened collisions, slow (example) and fast
E_fast_lab, b_fast = 1.0e5, 0.002
E_fast = E_fast_lab * M2 / (M1 + M2)
r0_fast = closest_approach(b_fast, E_fast, V)
theta_fast = reference_angle(b_fast, E_fast, V)
print(f"fast case: E_lab = {E_fast_lab/1e3:.0f} keV, b = {b_fast} nm, "
      f"r0/a = {r0_fast/a:.4f}")
print(f"fast case theta = {deg(theta_fast):.6f} deg")
for name, bb, ee, rr, exact, sizes in (
        ("slow", b, E, r0, theta, (16, 24)),
        ("fast", b_fast, E_fast, r0_fast, theta_fast, (16, 32))):
    for n in sizes:
        actual = chebyshev_angle(bb, ee, V, n) - exact
        law, envelope = predicted_error(n, bb, ee, rr, K, C, Q)
        print(f"{name}, n={n}: error {actual:.3e}, law {law:.3e}, "
              f"envelope {envelope:.1e} rad")
        # the law is the leading asymptotic term; corrections are a few per cent
        assert abs(actual - law) < 0.15 * envelope

# Sensitivity to a relative error delta in the closest approach
delta, n = 1e-9, 200
H1 = np.sqrt(2 / (2 * (b / r0)**2 - r0 * dV(r0) / E))
shift = (chebyshev_angle(b, E, V, n, r0 * (1 + delta))
         - chebyshev_angle(b, E, V, n, r0))
shift_law = 2 * np.pi * n * b / r0 * H1 * delta
assert abs(shift / shift_law - 1) < 0.03
print(f"H(1) = {H1:.5f}; r0 error {delta:.0e}, n={n}: "
      f"shift {shift:.3e}, law {shift_law:.3e} rad")

# Table over impact parameter, and the largest laboratory angle of the ion
for bb in (0.01, 0.03, 0.05, 0.08, 0.11, 0.14):
    t = chebyshev_angle(bb, E, V, 64)
    print(f"b={bb:.2f} nm: theta {deg(t):.3f}, psi {deg(lab_angle(t)):.3f} deg, "
          f"T {recoil(t):.3f} eV")
scan = np.linspace(0.001, 0.143, 400)
fine = np.array([chebyshev_angle(x, E, V, 64) for x in scan])
coarse = np.array([chebyshev_angle(x, E, V, 8) for x in scan])
worst = np.max(np.abs(fine - coarse))
assert worst < 1e-3
psi_max, psi_limit = np.max(lab_angle(fine)), np.arcsin(M2 / M1)
assert psi_max <= psi_limit + 1e-12 and deg(psi_limit - psi_max) < 0.02
print(f"largest shift n=8 to 64, b=0.001-0.143 nm: {worst:.2e} rad")
print(f"largest ion lab angle: scan {deg(psi_max):.3f}, limit {deg(psi_limit):.3f} deg")

# ---- Rough estimates of some neglected effects on theta in the example ----
h = 1e-4
dtheta_db = (chebyshev_angle(b + h, E, V, 64) - chebyshev_angle(b - h, E, V, 64)) / (2 * h)
a_krc = 0.88534 * BOHR / (np.sqrt(Z1) + np.sqrt(Z2))**(2 / 3)
V_krc, _ = screened(K, [0.190945, 0.473674, 0.335381],
                    [c / a_krc for c in (0.278544, 0.637174, 1.919249)])
d_potential = chebyshev_angle(b, E, V_krc, 64) - theta
lattice, T_debye, T_use, well = 0.405, 400.0, 300.0, 5.0   # rough values
neighbour = lattice / np.sqrt(2)
d_neighbour = chebyshev_angle(neighbour - b, E, V, 64)
debye = quad(lambda x: x / np.expm1(x), 1e-12, T_debye / T_use)[0]
u_rms = 1e9 * np.sqrt(3 * sc.hbar**2 / (M2 * sc.atomic_mass * sc.k * T_debye)
                      * (0.25 + (T_use / T_debye)**2 * debye))
d_thermal = abs(dtheta_db) * u_rms
v_ion = np.sqrt(2 * E_lab * sc.e / (M1 * sc.atomic_mass))
stopping = (8 * np.pi * COULOMB * BOHR * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * v_ion / (sc.alpha * sc.c))
loss = stopping * 4 / lattice**3 * neighbour
d_loss = chebyshev_angle(b, E - loss, V, 64) - theta
reduced_mass = M1 * M2 / (M1 + M2) * sc.atomic_mass
wave = 1e9 * sc.hbar / np.sqrt(2 * reduced_mass * E * sc.e)
d_wave = np.sqrt(wave * abs(dtheta_db))
d_well = well / E
print(f"rough inputs: lattice {lattice} nm, Debye {T_debye:.0f} K, "
      f"T {T_use:.0f} K, well {well:.0f} eV")
print(f"dtheta/db = {deg(dtheta_db):.2f} deg/nm")
print(f"Kr-C with Firsov screening length instead of ZBL potential: {deg(d_potential):.3f} deg")
print(f"thermal displacement {u_rms:.5f} nm (one axis, along b): {deg(d_thermal):.3f} deg")
print(f"neighbour at {neighbour:.4f} nm, passed by an undeflected ion at {neighbour-b:.4f} nm: "
      f"{deg(d_neighbour):.3f} deg")
print(f"electronic loss {loss:.3f} eV per neighbour distance, if all taken from E_cm: {deg(d_loss):.3f} deg")
print(f"chemical attraction, scale well/E_cm: {deg(d_well):.3f} deg")
print(f"reduced wavelength {wave:.3e} nm, least spread of an uncorrelated packet: {deg(d_wave):.3f} deg")
largest = max(abs(d_potential), d_thermal, d_neighbour, abs(d_loss), d_well, d_wave)
assert abs(errors[8]) < 0.01 * largest
print(f"largest of the estimates above (no second hard collision) = {deg(largest):.3f} deg")
print("no test failed")
```

It prints:

```
Z1, Z2, M1, M2 (u): 17, 13, 35, 27
E_lab = 300 eV, E_cm = 130.645 eV, b = 0.050 nm
screening length a = 0.012585 nm, K = 318.232 eV nm
closest approach r0 = 0.087893 nm, r0/a = 6.984
smallest alpha = 1.4081, V(r0) = 88.366 eV
theta from radial integral = 1.5536824337 rad = 89.019446 deg
n= 1: theta_n = 90.822514 deg, error 3.15e-02 rad
n= 2: theta_n = 89.022566 deg, error 5.44e-05 rad
n= 4: theta_n = 89.016917 deg, error -4.41e-05 rad
n= 8: theta_n = 89.019472 deg, error 4.49e-07 rad
n=16: theta_n = 89.019445 deg, error -1.72e-08 rad
trajectory minus integral: -2.7e-14 rad
ion lab angle = 37.2808 deg, recoil energy = 144.9784 eV
V=C/r^2, C=0.4 eV nm^2: one-node theta = 59.319355 deg
Gauss-Legendre error: n=8 6.69e-02, n=128 4.43e-03 rad
Gauss-Legendre order of convergence = 0.992
Coulomb, E=6365 eV, n=16: error -1.534e-04, law -1.534e-04 rad
Coulomb, E=6365 eV, n=64: error -9.587e-06, law -9.587e-06 rad
fast case: E_lab = 100 keV, b = 0.002 nm, r0/a = 0.4332
fast case theta = 107.529962 deg
slow, n=16: error -1.718e-08, law -1.784e-08, envelope 1.9e-08 rad
slow, n=24: error 4.742e-10, law 4.890e-10, envelope 5.3e-10 rad
fast, n=16: error 6.108e-06, law 6.109e-06, envelope 1.2e-05 rad
fast, n=32: error -1.430e-07, law -1.441e-07, envelope 6.8e-07 rad
H(1) = 0.81216; r0 error 1e-09, n=200: shift 5.805e-07, law 5.806e-07 rad
b=0.01 nm: theta 160.325, psi 43.509 deg, T 286.394 eV
b=0.03 nm: theta 122.532, psi 48.022 deg, T 226.825 eV
b=0.05 nm: theta 89.019, psi 37.281 deg, T 144.978 eV
b=0.08 nm: theta 50.265, psi 21.669 deg, T 53.214 eV
b=0.11 nm: theta 25.816, psi 11.214 deg, T 14.721 eV
b=0.14 nm: theta 12.495, psi 5.438 deg, T 3.494 eV
largest shift n=8 to 64, b=0.001-0.143 nm: 1.04e-06 rad
largest ion lab angle: scan 50.482, limit 50.482 deg
rough inputs: lattice 0.405 nm, Debye 400 K, T 300 K, well 5 eV
dtheta/db = -1534.58 deg/nm
Kr-C with Firsov screening length instead of ZBL potential: 3.920 deg
thermal displacement 0.01029 nm (one axis, along b): 15.797 deg
neighbour at 0.2864 nm, passed by an undeflected ion at 0.2364 nm: 1.281 deg
electronic loss 5.143 eV per neighbour distance, if all taken from E_cm: 0.955 deg
chemical attraction, scale well/E_cm: 2.193 deg
reduced wavelength 1.025e-04 nm, least spread of an uncorrelated packet: 3.001 deg
largest of the estimates above (no second hard collision) = 15.797 deg
no test failed
```
